# Momentum-dependent spin splitting at zero net magnetisation without spin-orbit coupling: test program

```python
"""Spin splitting without spin-orbit coupling in a compensated magnet.

Result under test: for a square lattice with sites A (0,0) and B (1/2,1/2),
exchange fields +J and -J, and same-sublattice hopping t2 +/- delta that is
anisotropic in opposite senses on A and B, the lower band is split by
    E_up - E_down = 4 J D / (R_plus + R_minus),
    R_pm = sqrt(X^2 + (D +/- J)^2),
    D = -2 delta (cos kx - cos ky),  X = -4 t1 cos(kx/2) cos(ky/2).
t1: A-B hopping; U: on-site repulsion that creates J in mean field;
lam: spin-orbit A-B hopping, zero unless stated. Energies in eV, lattice
constant 1. Matrices are built from real-space hops and diagonalized.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.special import expit

T1, T2, DELTA, U, LAM = 0.20, 0.02, 0.05, 1.20, 0.02
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ONE = np.eye(2)
Z_AXIS = np.array([0.0, 0.0, 1.0])
X_AXIS = np.array([1.0, 0.0, 0.0])


def hamiltonian(k, delta, field_a, field_b, lam=0.0, pot_a=0.0, pot_b=0.0):
    """Bloch matrices, basis (A up, A down, B up, B down)."""
    k = np.atleast_2d(np.asarray(k, float))
    h = np.zeros((len(k), 4, 4), complex)
    for start, sign, field, pot in ((0, 1, field_a, pot_a),
                                    (2, -1, field_b, pot_b)):
        block = h[:, start:start + 2, start:start + 2]
        block += pot * ONE - np.einsum('i,iab->ab', field, PAULI)
        for step, hop in (((1, 0), T2 + sign * delta),
                          ((-1, 0), T2 + sign * delta),
                          ((0, 1), T2 - sign * delta),
                          ((0, -1), T2 - sign * delta)):
            phase = np.exp(1j * (k @ np.array(step)))
            block += -hop * phase[:, None, None] * ONE
    for dx in (-0.5, 0.5):
        for dy in (-0.5, 0.5):
            phase = np.exp(1j * (k @ np.array([dx, dy])))
            hop = -T1 * ONE + 1j * lam * np.sign(dx * dy) * PAULI[2]
            h[:, :2, 2:] += phase[:, None, None] * hop
    h[:, 2:, :2] = h[:, :2, 2:].conj().transpose(0, 2, 1)
    return h


def spin_levels(k, j, delta, lam=0.0, stagger=0.0):
    """Levels of the up and down blocks for exchange fields along z."""
    h = hamiltonian(k, delta, j * Z_AXIS, -j * Z_AXIS, lam, stagger, -stagger)
    up, down = h[:, 0::2, 0::2], h[:, 1::2, 1::2]
    assert np.abs(h[:, 0::2, 1::2]).max() < 1e-14
    return np.linalg.eigvalsh(up), np.linalg.eigvalsh(down)


def split_numeric(k, j, delta, lam=0.0, band=0):
    up, down = spin_levels(k, j, delta, lam)
    return up[:, band] - down[:, band]


def d_and_x(k, delta):
    k = np.atleast_2d(np.asarray(k, float))
    d = -2 * delta * (np.cos(k[:, 0]) - np.cos(k[:, 1]))
    x = -4 * T1 * np.cos(k[:, 0] / 2) * np.cos(k[:, 1] / 2)
    return d, x


def soc_term(k, lam):
    k = np.atleast_2d(np.asarray(k, float))
    return 4 * lam * np.sin(k[:, 0] / 2) * np.sin(k[:, 1] / 2)


def split_formula(k, j, delta, lam=0.0):
    d, x = d_and_x(k, delta)
    x2 = x**2 + soc_term(k, lam)**2
    return 4 * j * d / (np.sqrt(x2 + (d + j)**2) + np.sqrt(x2 + (d - j)**2))


def mesh(n):
    q = 2 * np.pi * np.arange(n) / n
    return np.array([(a, b) for a in q for b in q])


# Self-consistent noncollinear mean field from a canted start, half filling
grid = mesh(24)
moments = np.array([[0.5, 0.3, 0.4], [-0.2, -0.6, 0.1]])
charges = np.array([1.0, 1.0])
start_cos = moments[0] @ moments[1] / np.prod(np.linalg.norm(moments, axis=1))
converged = False
for cycle in range(1, 801):
    pots = U * (charges - 1) / 2
    h = hamiltonian(grid, DELTA, U * moments[0] / 2, U * moments[1] / 2,
                    0.0, pots[0], pots[1])
    energy, vec = np.linalg.eigh(h)
    occupied = np.zeros(energy.size)
    occupied[np.argsort(energy.ravel())[:2 * len(grid)]] = 1
    occupied = occupied.reshape(energy.shape)
    weighted = vec * occupied[:, None, :]
    rho = (weighted @ vec.conj().transpose(0, 2, 1)).mean(axis=0)
    sites = [rho[:2, :2], rho[2:, 2:]]
    new_m = np.array([[np.trace(r @ s).real for s in PAULI] for r in sites])
    new_n = np.array([np.trace(r).real for r in sites])
    change = max(np.abs(new_m - moments).max(), np.abs(new_n - charges).max())
    moments = moments + 0.7 * (new_m - moments)
    charges = charges + 0.7 * (new_n - charges)
    if change < 1e-11:
        converged = True
        break
assert converged
gap = energy[:, 2].min() - energy[:, 1].max()
assert gap > 0
net_scf = np.linalg.norm(moments.sum(axis=0))
m_site = np.linalg.norm(moments[0])
assert net_scf < 1e-8 and np.abs(charges - 1).max() < 1e-8
J = U * m_site / 2
axis = moments[0] / m_site


def gap_equation(j, k):
    d, x = d_and_x(k, DELTA)
    return j - U / 2 * np.mean((j - d) / np.sqrt(x**2 + (j - d)**2))


J_scalar = brentq(gap_equation, 0.25, U / 2, args=(grid,), xtol=1e-13)
J_fine = brentq(gap_equation, 0.25, U / 2, args=(mesh(96),), xtol=1e-13)
assert abs(J - J_scalar) < 1e-8

# Levels and spins at (pi,0) in the self-consistent field
k_x, k_y = [np.pi, 0.0], [0.0, np.pi]
hx = hamiltonian(k_x, DELTA, U * moments[0] / 2, U * moments[1] / 2)[0]
lev_x, vec_x = np.linalg.eigh(hx)
spin_op = np.kron(ONE, np.einsum('i,iab->ab', axis, PAULI))
spin_x = np.einsum('ab,ac,cb->b', vec_x.conj(), spin_op, vec_x).real
assert np.allclose(spin_x, [-1, 1, 1, -1], atol=1e-7)
assert abs(lev_x[1] - lev_x[0] - 2 * min(J, 4 * DELTA)) < 1e-7

# Closed formula, parity, sign change, band reversal and bound
rng = np.random.default_rng(4)
ks = rng.uniform(-np.pi, np.pi, (400, 2))
for j_test in (0.03, 0.15, J, 2.0):
    s = split_numeric(ks, j_test, DELTA)
    assert np.allclose(s, split_formula(ks, j_test, DELTA), atol=1e-12)
    assert np.allclose(s, split_numeric(-ks, j_test, DELTA), atol=1e-12)
    assert np.allclose(s, -split_numeric(ks[:, ::-1], j_test, DELTA),
                       atol=1e-12)
    assert np.allclose(s, -split_numeric(ks, j_test, DELTA, band=1),
                       atol=1e-12)
    d_ks = d_and_x(ks, DELTA)[0]
    assert np.all(np.abs(s) <= 2 * np.minimum(j_test, np.abs(d_ks)) + 1e-12)
    biggest = np.abs(split_numeric(grid, j_test, DELTA)).max()
    assert abs(biggest - 2 * min(j_test, 4 * DELTA)) < 1e-12

# Without spin-orbit coupling the spin axis is free and spin is conserved
n_rand = rng.normal(size=3)
n_rand /= np.linalg.norm(n_rand)
h_n = hamiltonian(ks, DELTA, J * n_rand, -J * n_rand)
h_z = hamiltonian(ks, DELTA, J * Z_AXIS, -J * Z_AXIS)
axis_change = np.abs(np.linalg.eigvalsh(h_n) - np.linalg.eigvalsh(h_z)).max()
op_n = np.kron(ONE, np.einsum('i,iab->ab', n_rand, PAULI))
assert axis_change < 1e-12
assert np.abs(h_n @ op_n - op_n @ h_n).max() < 1e-12

# Each ingredient removed in turn; spin-orbit coupling alone
no_aniso = np.abs(split_numeric(ks, J, 0.0)).max()
no_exch = np.abs(split_numeric(ks, 0.0, DELTA)).max()
zero = np.zeros(3)
h_soc = hamiltonian(ks, DELTA, zero, zero, LAM)
e_soc = np.linalg.eigvalsh(h_soc)
only_soc = np.abs(e_soc[:, 1] - e_soc[:, 0]).max()
assert max(no_aniso, no_exch, only_soc) < 1e-12
flip = np.kron(ONE, PAULI[1])
h_rev = flip @ hamiltonian(-ks, DELTA, zero, zero, LAM).conj() @ flip
assert np.allclose(h_rev, h_soc, atol=1e-13)

# Weak and strong exchange, and the d-wave form near the zone centre
k_mid = [np.pi / 2, 0.0]
d_mid, x_mid = (v[0] for v in d_and_x(k_mid, DELTA))
j_weak, j_strong = 0.02, 10.0
s_weak = split_numeric(k_mid, j_weak, DELTA)[0]
s_mid = split_numeric(k_mid, J, DELTA)[0]
s_strong = split_numeric(k_mid, j_strong, DELTA)[0]
lim_weak = 2 * j_weak * d_mid / np.hypot(x_mid, d_mid)
lim_strong = 2 * d_mid
assert abs(s_weak / lim_weak - 1) < 0.01
assert abs(s_strong / lim_strong - 1) < 0.01
phi = 2 * np.pi * np.arange(64) / 64
radius = 0.02
ring = radius * np.column_stack([np.cos(phi), np.sin(phi)])
s_ring = split_numeric(ring, J, DELTA)
coef_num = 2 * np.mean(s_ring * np.cos(2 * phi)) / radius**2
coef_formula = 2 * J * DELTA / np.sqrt(16 * T1**2 + J**2)
assert abs(coef_num / coef_formula - 1) < 1e-3
rest = s_ring - coef_num * radius**2 * np.cos(2 * phi)
assert np.abs(rest).max() < 1e-3 * np.abs(s_ring).max()

# Spin balance of a hole-doped metal, with a symmetry-breaking control
KT, ELECTRONS, STAGGER = 0.02, 1.8, 0.10


def metal(stagger):
    up, down = spin_levels(mesh(48), J, DELTA, stagger=stagger)

    def count(mu):
        f_up = expit((mu - up) / KT).sum(axis=1)
        f_down = expit((mu - down) / KT).sum(axis=1)
        return f_up, f_down

    mu = brentq(lambda m: sum(f.mean() for f in count(m)) - ELECTRONS, -3, 3)
    f_up, f_down = count(mu)
    return mu, np.mean(f_up - f_down), np.mean(np.abs(f_up - f_down))


mu_metal, net_metal, abs_metal = metal(0.0)
_, net_control, _ = metal(STAGGER)
assert abs(net_metal) < 1e-10 and abs_metal > 1e-2
assert abs(net_control) > 1e-2

# Spin-orbit coupling added to the magnet
assert np.allclose(split_numeric(ks, J, DELTA, LAM),
                   split_formula(ks, J, DELTA, LAM), atol=1e-12)
assert np.all(np.abs(split_numeric(ks, J, DELTA, LAM))
              <= np.abs(split_numeric(ks, J, DELTA)) + 1e-12)
k_gen = [3 * np.pi / 4, np.pi / 4]
gen_0 = split_numeric(k_gen, J, DELTA)[0]
gen_soc = split_numeric(k_gen, J, DELTA, LAM)[0]
diag = np.column_stack([np.linspace(-3, 3, 41)] * 2)
e_diag = np.linalg.eigvalsh(
    hamiltonian(diag, DELTA, J * X_AXIS, -J * X_AXIS, LAM))
x_diag, l_diag = d_and_x(diag, DELTA)[1], np.abs(soc_term(diag, LAM))
node_formula = np.hypot(x_diag, J + l_diag) - np.hypot(x_diag, J - l_diag)
assert np.allclose(e_diag[:, 1] - e_diag[:, 0], node_formula, atol=1e-12)
k_node = [np.pi / 2, np.pi / 2]
e_node = np.linalg.eigvalsh(
    hamiltonian(k_node, DELTA, J * X_AXIS, -J * X_AXIS, LAM))[0]
node_inplane = e_node[1] - e_node[0]
node_none = split_numeric(k_node, J, DELTA)[0]
node_z = split_numeric(k_node, J, DELTA, LAM)[0]
assert max(abs(node_none), abs(node_z)) < 1e-12 and node_inplane > 1e-3

print(f"t1, t2, delta = {T1:.2f}, {T2:.2f}, {DELTA:.2f} eV")
print(f"U, lambda = {U:.2f}, {LAM:.2f} eV")
print(f"start angle between moments = {np.degrees(np.arccos(start_cos)):.1f} deg")
print(f"self-consistency cycles (24x24 k points) = {cycle}")
print("moment on A (mu_B, g=2) =", np.round(moments[0], 4))
print("moment on B (mu_B, g=2) =", np.round(moments[1], 4))
print(f"moment size per site = {m_site:.4f} mu_B")
print(f"size of net moment per cell = {net_scf:.1e} mu_B")
print(f"exchange J from matrices = {J:.5f} eV")
print(f"exchange J from gap equation = {J_scalar:.5f} eV")
print(f"exchange J, 96x96 k points = {J_fine:.5f} eV")
print(f"band gap on the 24x24 mesh = {gap:.4f} eV")
for e, s in zip(lev_x, spin_x):
    print(f"level at (pi,0) = {e:+.4f} eV, spin along n = {s:+.3f}")
print(f"D at (pi,0) = {d_and_x(k_x, DELTA)[0][0]:.4f} eV")
print(f"splitting at (pi,0) = {split_numeric(k_x, J, DELTA)[0]:+.4f} eV")
print(f"splitting at (0,pi) = {split_numeric(k_y, J, DELTA)[0]:+.4f} eV")
print(f"splitting at (pi/2,pi/2) = {abs(node_none):.1e} eV (size)")
print(f"largest change on turning n = {axis_change:.1e} eV")
print(f"largest splitting, delta=0 = {no_aniso:.1e} eV")
print(f"largest splitting, J=0 = {no_exch:.1e} eV")
print(f"largest splitting, J=0 with SOC = {only_soc:.1e} eV")
print(f"at (pi/2,0): D = {d_mid:.4f} eV, X = {x_mid:.4f} eV")
print(f"  J = {j_weak:.2f} eV: splitting {s_weak:.5f} eV")
print(f"  weak-exchange limit {lim_weak:.5f} eV")
print(f"  J = {J:.4f} eV: splitting {s_mid:.5f} eV")
print(f"  J = {j_strong:.1f} eV: splitting {s_strong:.5f} eV")
print(f"  strong-exchange limit {lim_strong:.5f} eV")
print(f"d-wave coefficient, ring k={radius}: {coef_num:.6f} eV")
print(f"d-wave coefficient, formula: {coef_formula:.6f} eV")
print(f"metal: {ELECTRONS:.1f} electrons per cell, kT = {KT:.2f} eV")
print(f"metal: chemical potential = {mu_metal:.4f} eV")
print(f"metal: size of N_up - N_down = {abs(net_metal):.1e} per cell")
print(f"metal: mean |n_up(k) - n_down(k)| = {abs_metal:.4f}")
print(f"control: site potentials +/-{STAGGER:.2f} eV on A/B")
print(f"control: N_up - N_down = {net_control:+.4f} per cell")
print(f"at (3pi/4,pi/4), no SOC: {gen_0:.5f} eV")
print(f"at (3pi/4,pi/4), SOC, n along z: {gen_soc:.5f} eV")
print(f"at (pi/2,pi/2), SOC, n along z: {abs(node_z):.1e} eV (size)")
print(f"at (pi/2,pi/2), SOC, n along x: {node_inplane:.5f} eV")
print(f"L at (pi/2,pi/2) = {soc_term(k_node, LAM)[0]:.4f} eV")
print("all tests passed")
```

Output:

```
t1, t2, delta = 0.20, 0.02, 0.05 eV
U, lambda = 1.20, 0.02 eV
start angle between moments = 122.0 deg
self-consistency cycles (24x24 k points) = 118
moment on A (mu_B, g=2) = [0.4798 0.633  0.1969]
moment on B (mu_B, g=2) = [-0.4798 -0.633  -0.1969]
moment size per site = 0.8183 mu_B
size of net moment per cell = 7.8e-11 mu_B
exchange J from matrices = 0.49099 eV
exchange J from gap equation = 0.49099 eV
exchange J, 96x96 k points = 0.49099 eV
band gap on the 24x24 mesh = 0.5820 eV
level at (pi,0) = -0.6910 eV, spin along n = -1.000
level at (pi,0) = -0.2910 eV, spin along n = +1.000
level at (pi,0) = +0.2910 eV, spin along n = +1.000
level at (pi,0) = +0.6910 eV, spin along n = -1.000
D at (pi,0) = 0.2000 eV
splitting at (pi,0) = +0.4000 eV
splitting at (0,pi) = -0.4000 eV
splitting at (pi/2,pi/2) = 0.0e+00 eV (size)
largest change on turning n = 7.8e-16 eV
largest splitting, delta=0 = 0.0e+00 eV
largest splitting, J=0 = 0.0e+00 eV
largest splitting, J=0 with SOC = 5.6e-16 eV
at (pi/2,0): D = 0.1000 eV, X = -0.5657 eV
  J = 0.02 eV: splitting 0.00696 eV
  weak-exchange limit 0.00696 eV
  J = 0.4910 eV: splitting 0.13043 eV
  J = 10.0 eV: splitting 0.19968 eV
  strong-exchange limit 0.20000 eV
d-wave coefficient, ring k=0.02: 0.052308 eV
d-wave coefficient, formula: 0.052308 eV
metal: 1.8 electrons per cell, kT = 0.02 eV
metal: chemical potential = -0.3746 eV
metal: size of N_up - N_down = 0.0e+00 per cell
metal: mean |n_up(k) - n_down(k)| = 0.1904
control: site potentials +/-0.10 eV on A/B
control: N_up - N_down = -0.1977 per cell
at (3pi/4,pi/4), no SOC: 0.24312 eV
at (3pi/4,pi/4), SOC, n along z: 0.24280 eV
at (pi/2,pi/2), SOC, n along z: 4.4e-16 eV (size)
at (pi/2,pi/2), SOC, n along x: 0.06197 eV
L at (pi/2,pi/2) = 0.0400 eV
all tests passed
```
